# Energy singularities of ions crossing a sheath driven at two harmonics: verification in Python

```python
"""Ion energy distribution for instantaneous transit of an rf sheath.

Result under test: for V(x) = V0 + V1 (cos x + r cos 2x), x uniform, the
distribution of ion energy e V(x) has two singular energies for 0 < r <= 1/4
and three for r > 1/4.
Symbols: V0 mean voltage, V1 first-harmonic amplitude, r harmonic ratio,
w = (E - V0)/V1 reduced energy, x phase of the bias.
Also sized: finite transit time, entry energy, collisions, sheath motion and
a phase error between the harmonics.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def wave(x, r, phase_error=0.0):
    return np.cos(x) + r * np.cos(2 * x + phase_error)


def phase_grid(count):
    # The offset keeps grid points off the symmetry phases 0 and pi.
    return 2 * np.pi * (np.arange(count) + 0.3) / count


def extrema(values):
    """Local extreme values of a periodic sample, refined by a parabola."""
    left, right = np.roll(values, 1), np.roll(values, -1)
    found = (values - left) * (values - right) > 0
    a, v, b = left[found], values[found], right[found]
    return np.sort(v - (b - a) ** 2 / (8 * (a - 2 * v + b)))


def distinct(values, tolerance=1e-6):
    kept = [values[0]]
    for value in values[1:]:
        if value - kept[-1] > tolerance:
            kept.append(value)
    return np.array(kept)


def predicted_levels(r):
    levels = [r - 1, r + 1]
    if r > 0.25:
        levels.insert(0, -r - 1 / (8 * r))
    return np.array(levels)


def density(w, r):
    """Closed-form distribution of the reduced energy w."""
    D = 1 + 8 * r * (r + w)
    if D <= 0:
        return 0.0
    total = 0.0
    for sign in (1, -1):
        c = (-1 + sign * np.sqrt(D)) / (4 * r)
        if abs(c) < 1:
            total += 1 / (np.pi * np.sqrt(D) * np.sqrt(1 - c * c))
    return total


def density_integral(a, b, r):
    # w = a + (b-a) sin^2(theta) removes inverse-root ends.
    def integrand(theta):
        w = a + (b - a) * np.sin(theta) ** 2
        return density(w, r) * (b - a) * np.sin(2 * theta)
    return quad(integrand, 0, np.pi / 2, epsabs=1e-8, epsrel=1e-8)[0]


# Count and position of singular energies, from sampled waveforms
counts = {}
for ratio in (0.10, 0.24, 0.26, 0.50, 0.80, 2.00):
    levels = distinct(extrema(wave(phase_grid(20000), ratio)))
    counts[ratio] = len(levels)
    assert len(levels) == (3 if ratio > 0.25 else 2)
    assert np.allclose(levels, predicted_levels(ratio), atol=1e-7)

# Phase fractions by direct counting
r = 0.8
N = 2_000_000
phases = phase_grid(N)
w_samples = wave(phases, r)
w_sorted = np.sort(w_samples)


def counted(a, b, ordered=w_sorted):
    return (np.searchsorted(ordered, b) - np.searchsorted(ordered, a)) / N


low, mid, top = predicted_levels(r)
for a, b in ((low, mid), (mid, top), (low + 0.1, mid - 0.1), (mid + 0.1, 1.0)):
    assert abs(counted(a, b) - density_integral(a, b, r)) < 5e-6
small_r_sorted = np.sort(wave(phases, 0.15))
for a, b in ((-0.85, 1.15), (-0.5, 0.5)):
    direct = counted(a, b, small_r_sorted)
    assert abs(direct - density_integral(a, b, 0.15)) < 5e-6

# Inverse-root divergence; the tolerance covers the finite background
# of the outer branch at the interior peak.
curve_top, curve_mid = 1 + 4 * r, 4 * r - 1
curve_low = (16 * r * r - 1) / (4 * r)
for eps in (1e-4, 4e-4):
    root_law = 2 * np.sqrt(eps) / np.pi
    assert abs(counted(top - eps, top + 1)
               / (root_law / np.sqrt(2 * curve_top)) - 1) < 0.015
    assert abs(counted(mid - eps, mid)
               / (root_law / np.sqrt(2 * curve_mid)) - 1) < 0.015
    assert abs(counted(low - 1, low + eps)
               / (2 * root_law / np.sqrt(2 * curve_low)) - 1) < 0.015

# Finite limit just above the interior peak, and fraction below it
limit_above = 2 * r / (np.pi * (4 * r - 1) ** 1.5)
assert abs(counted(mid, mid + 0.01) / 0.01 / limit_above - 1) < 0.02
fraction_below = 1 - np.arccos(1 - 1 / (2 * r)) / np.pi
assert abs(counted(low - 1, mid) - fraction_below) < 5e-6

# Quartic minimum at the threshold r = 1/4
threshold_sorted = np.sort(wave(phases, 0.25))
eps4 = 1e-6
edge_counted = counted(-2, -0.75 + eps4, threshold_sorted)
edge_law = (8 * eps4) ** 0.25 / np.pi
assert abs(edge_counted / edge_law - 1) < 1e-3

# Example: argon ions, low-frequency bias on a conducting electrode whose
# mean voltage is held by a dc supply; a capacitively coupled electrode
# would settle at a lower mean sheath voltage.
V0, V1 = 200.0, 100.0
frequency = 100e3
Te = 3.0
edge_density = 1e17
pressure_mTorr, gas_temperature = 5.0, 300.0
cross_section = 5e-19
e = const.e
M = 39.95 * const.atomic_mass
E_low, E_mid, E_top = V0 + V1 * np.array([low, mid, top])
assert np.min(V0 + V1 * w_samples) > 0
gap = E_mid - E_low
assert abs(gap - V1 * (4 * r - 1) ** 2 / (8 * r)) < 1e-9
window = 5.0
part_below = density_integral(mid - window / V1, mid, r)
part_above = density_integral(mid, mid + window / V1, r)
assert abs(part_below - counted(mid - window / V1, mid)) < 5e-6
assert abs(part_above - counted(mid, mid + window / V1)) < 5e-6

bohm_speed = np.sqrt(e * Te / M)
current = e * edge_density * bohm_speed


def child_width(voltage):
    return np.sqrt(4 / 9 * const.epsilon_0 * np.sqrt(2 * e / M)
                   * voltage ** 1.5 / current)


width = child_width(E_top)
omega = 2 * np.pi * frequency


def wall_energies(angular_frequency, start_energy, steps=400):
    """Ion energies at the wall for a fixed-width Child field.

    q is the cube root of position/width; RK4 advances energy and phase.
    """
    def rates(q, energy, x):
        speed = np.sqrt(2 * e * energy / M)
        return (4 * q ** 3 * (V0 + V1 * wave(x, r)),
                3 * q ** 2 * width * angular_frequency / speed)
    x = phase_grid(3600)
    energy = np.full_like(x, start_energy)
    h = 1 / steps
    for k in range(steps):
        q = k * h
        a1, b1 = rates(q, energy, x)
        a2, b2 = rates(q + h / 2, energy + h * a1 / 2, x + h * b1 / 2)
        a3, b3 = rates(q + h / 2, energy + h * a2 / 2, x + h * b2 / 2)
        a4, b4 = rates(q + h, energy + h * a3, x + h * b3)
        energy = energy + h * (a1 + 2 * a2 + 2 * a3 + a4) / 6
        x = x + h * (b1 + 2 * b2 + 2 * b3 + b4) / 6
    return energy


ideal = np.array([E_low, E_mid, E_top])
second_derivative = V1 * np.array([curve_low, -curve_mid, -curve_top])
transit = 3 * width / np.sqrt(2 * e * ideal / M)


def transit_shifts(angular_frequency, start_energy):
    levels = extrema(wall_energies(angular_frequency, start_energy))
    assert len(levels) == 4
    merged = np.array([levels[:2].mean(), levels[2], levels[3]])
    return merged - start_energy - ideal


# Law for cold entry at half the frequency, where higher orders are small
slow_shift = transit_shifts(omega / 2, 0.01)
slow_law = second_derivative * (omega / 2 * transit) ** 2 / 75
assert np.all(np.abs(slow_shift / slow_law - 1) < 0.05)
shift = transit_shifts(omega, Te / 2)
shift_law = second_derivative * (omega * transit) ** 2 / 75
# The wider tolerance covers the entry speed left out of the law.
assert np.all(np.abs(shift / shift_law - 1) < 0.20)

# Moving sheath edge: arrival-rate weight and its effect on the distribution
sheath = child_width(V0 + V1 * w_samples)
edge_speed = omega * (np.roll(sheath, -1) - np.roll(sheath, 1)) / (4 * np.pi / N)
weight = 1 + edge_speed / bohm_speed
modulation = np.max(np.abs(weight - 1))
assert 0.01 < modulation < 1
for a, b in ((low, mid), (mid - 0.05, mid), (mid, 1.0)):
    inside = (w_samples >= a) & (w_samples < b)
    assert abs(weight[inside].sum() / N - counted(a, b)) < 1e-5

# Collisions in the widest sheath
gas_density = (pressure_mTorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
free_path = 1 / (gas_density * cross_section)
collided = 1 - np.exp(-width / free_path)

# Harmonic ratio at which the gap equals the electron temperature
delta = Te / V1
r_resolved = (1 + delta + np.sqrt((1 + delta) ** 2 - 1)) / 4
coarse = phase_grid(20000)
r_numeric = brentq(lambda s: wave(np.pi, s) - extrema(wave(coarse, s))[0]
                   - delta, 0.27, 0.6)
assert abs(r_numeric - r_resolved) < 1e-5

# Phase error of one degree in the second harmonic
phase_error = np.deg2rad(1.0)
shifted = distinct(extrema(wave(coarse, r, phase_error)))
assert len(shifted) == 4
split = V1 * (shifted[1] - shifted[0])
x_low = np.arccos(-1 / (4 * r))
split_law = 2 * r * V1 * abs(np.sin(2 * x_low)) * np.sin(phase_error)
assert abs(split / split_law - 1) < 0.02

for ratio, number in counts.items():
    print(f"singular energies at r = {ratio:.2f}: {number}")
print(f"r = 1/4, fraction within 1e-6 V1 of edge, counted: {edge_counted:.5f}")
print(f"r = 1/4, same fraction, quartic law: {edge_law:.5f}")
print(f"mean voltage V0: {V0:.0f} V")
print(f"first-harmonic amplitude V1: {V1:.0f} V")
print(f"harmonic ratio r: {r:.2f}")
print(f"lower-edge phase: {np.rad2deg(x_low):.2f} degrees")
print(f"lower-edge energy: {E_low:.2f} eV")
print(f"interior-peak energy: {E_mid:.2f} eV")
print(f"upper-edge energy: {E_top:.2f} eV")
print(f"gap, lower edge to interior peak: {gap:.2f} eV")
print(f"|V''| at lower edge: {V1 * curve_low:.2f} V")
print(f"|V''| at interior peak: {V1 * curve_mid:.2f} V")
print(f"|V''| at upper edge: {V1 * curve_top:.2f} V")
print(f"fraction of ions below interior peak: {fraction_below:.4f}")
print(f"density limit just above peak: {limit_above / V1:.6f} per eV")
print(f"window on each side of peak: {window:.0f} eV")
print(f"fraction in window below peak: {part_below:.4f}")
print(f"fraction in window above peak: {part_above:.4f}")
print(f"ratio of the two fractions: {part_below / part_above:.2f}")
print(f"bias frequency: {frequency / 1e3:.0f} kHz")
print(f"electron temperature: {Te:.1f} eV")
print(f"sheath-edge density: {edge_density / 1e6:.1e} cm^-3")
print(f"gas pressure: {pressure_mTorr:.1f} mTorr")
print(f"gas temperature: {gas_temperature:.0f} K")
print(f"rough collision cross-section: {cross_section * 1e4:.1e} cm^2")
print(f"widest Child sheath: {width * 1e3:.3f} mm")
for name, t, d, law in zip(("lower edge", "interior peak", "upper edge"),
                           transit, shift, shift_law):
    print(f"{name}: transit time {t * 1e9:.1f} ns, omega*tau {omega * t:.4f}")
    print(f"{name}: transit shift {d:.4f} eV, law {law:.4f} eV")
print(f"entry energy Te/2: {Te / 2:.2f} eV")
print(f"r at which gap equals Te: {r_resolved:.4f}")
print(f"ion mean free path: {free_path * 1e3:.2f} mm")
print(f"fraction colliding in widest sheath: {collided:.4f}")
print(f"largest arrival-rate modulation: {modulation:.4f}")
print(f"lower-edge split for 1 degree phase error: {split:.3f} eV")
print(f"same split, first-order law: {split_law:.3f} eV")
print("every check passed")
```

Output:

```
singular energies at r = 0.10: 2
singular energies at r = 0.24: 2
singular energies at r = 0.26: 3
singular energies at r = 0.50: 3
singular energies at r = 0.80: 3
singular energies at r = 2.00: 3
r = 1/4, fraction within 1e-6 V1 of edge, counted: 0.01693
r = 1/4, same fraction, quartic law: 0.01693
mean voltage V0: 200 V
first-harmonic amplitude V1: 100 V
harmonic ratio r: 0.80
lower-edge phase: 108.21 degrees
lower-edge energy: 104.38 eV
interior-peak energy: 180.00 eV
upper-edge energy: 380.00 eV
gap, lower edge to interior peak: 75.62 eV
|V''| at lower edge: 288.75 V
|V''| at interior peak: 220.00 V
|V''| at upper edge: 420.00 V
fraction of ions below interior peak: 0.6224
density limit just above peak: 0.001561 per eV
window on each side of peak: 5 eV
fraction in window below peak: 0.0765
fraction in window above peak: 0.0077
ratio of the two fractions: 9.91
bias frequency: 100 kHz
electron temperature: 3.0 eV
sheath-edge density: 1.0e+11 cm^-3
gas pressure: 5.0 mTorr
gas temperature: 300 K
rough collision cross-section: 5.0e-15 cm^2
widest Child sheath: 1.219 mm
lower edge: transit time 162.8 ns, omega*tau 0.1023
lower edge: transit shift 0.0365 eV, law 0.0403 eV
interior peak: transit time 124.0 ns, omega*tau 0.0779
interior peak: transit shift -0.0167 eV, law -0.0178 eV
upper edge: transit time 85.3 ns, omega*tau 0.0536
upper edge: transit shift -0.0156 eV, law -0.0161 eV
entry energy Te/2: 1.50 eV
r at which gap equals Te: 0.3192
ion mean free path: 12.43 mm
fraction colliding in widest sheath: 0.0934
largest arrival-rate modulation: 0.1479
lower-edge split for 1 degree phase error: 1.658 eV
same split, first-order law: 1.658 eV
every check passed
```
